# Rashba coefficient from two Shubnikov–de Haas frequencies: exact inversion and approximation error

## Question

I have Shubnikov–de Haas data from an InGaAs quantum well. The oscillations beat, and the Fourier spectrum in \(1/B\) has two lines, at 40.0 T and 43.0 T. I take the effective mass to be \(0.05\,m_0\), and I read the lines as the two spin subbands of one Rashba-split electron gas.

To get the Rashba coefficient I have been using

\[
\alpha_s=\frac{\hbar^2}{m}\,\Delta n\sqrt{\frac{\pi}{2n}},
\]

where \(n\) is the total density and \(\Delta n\) the difference of the two spin-subband densities. I know that this assumes a small splitting, but I can't say how small is small enough. A colleague's notes have \(n-\Delta n\) under the root instead of \(n\), which gives a visibly different answer.

Can the two densities be inverted without the approximation? If so, how wrong is my formula, and does the error matter next to everything else that can go wrong with such data?

## Answer

**Model and conventions.** Take a parabolic band with linear Rashba coupling at zero field:

\[
H=\frac{\hbar^2k^2}{2m}+\alpha(\sigma_xk_y-\sigma_yk_x).
\]

The square of the spin term is \(\alpha^2k^2\), because the cross terms cancel: \(\sigma_x\sigma_y+\sigma_y\sigma_x=0\). Its eigenvalues are therefore \(\pm\alpha k\), and

\[
E_\pm(k)=\frac{\hbar^2k^2}{2m}\pm\alpha k .
\]

I take \(\alpha>0\). Reversing its sign swaps the two labels and leaves the pair of energies unchanged, so these frequencies give \(|\alpha|\) and not the sign. The minus branch is lower in energy and has the larger Fermi circle.

Each branch holds one state per \(\mathbf k\), so a circle of radius \(k_\pm\) contains the density

\[
n_\pm=\frac{\pi k_\pm^2}{(2\pi)^2}=\frac{k_\pm^2}{4\pi}.
\]

An orbit of area \(\pi k_\pm^2\) oscillates in \(1/B\) with the frequency

\[
f_\pm=\frac{\hbar}{2\pi e}\,\pi k_\pm^2=\frac{\hbar k_\pm^2}{2e}=\frac{h}{e}\,n_\pm .
\]

Hence \(n_\pm=(e/h)f_\pm\). There is no spin factor of two, since the branches are already spin-resolved.

**The inversion.** Suppose first that the Fermi level lies above the crossing point at \(k=0\), so that each branch has one Fermi circle. Both circles are at the same energy:

\[
\frac{\hbar^2k_+^2}{2m}+\alpha k_+=\frac{\hbar^2k_-^2}{2m}-\alpha k_- .
\]

Collect the terms in \(\alpha\) and factor the difference of squares:

\[
\alpha(k_-+k_+)=\frac{\hbar^2}{2m}(k_--k_+)(k_-+k_+).
\]

The sum \(k_-+k_+\) is not zero and can be divided out. With \(k_\pm=\sqrt{4\pi n_\pm}\),

\[
\alpha=\frac{\hbar^2}{2m}(k_--k_+)
=\frac{\hbar^2\sqrt\pi}{m}\left(\sqrt{n_-}-\sqrt{n_+}\right).
\]

No expansion was made, so this is exact within the model. To write it with \(n=n_-+n_+\) and \(\Delta n=n_--n_+\), use \(n_\mp=(n\pm\Delta n)/2\), which gives \(4n_-n_+=n^2-\Delta n^2\). Then

\[
\left(\sqrt{n_-}-\sqrt{n_+}\right)^2=n-2\sqrt{n_-n_+}=n-\sqrt{n^2-\Delta n^2},
\]

and, taking the positive root because \(n_->n_+\),

\[
\alpha=\frac{\hbar^2\sqrt\pi}{m}\left[n-\sqrt{n^2-\Delta n^2}\right]^{1/2}.
\]

**Where your formula comes from.** Multiply and divide the difference of roots by their sum:

\[
\alpha=\frac{\hbar^2\sqrt\pi}{m}\,\frac{\Delta n}{\sqrt{n_-}+\sqrt{n_+}} .
\]

If both densities in the denominator are replaced by \(n/2\), the denominator becomes \(2\sqrt{n/2}=\sqrt{2n}\), and the result is your \(\alpha_s\). The ratio of the two expressions is therefore

\[
\frac{\alpha_s}{\alpha}=\frac{\sqrt{n_-}+\sqrt{n_+}}{\sqrt{2n}} .
\]

Define the polarization \(\zeta=\Delta n/n=\sin\theta\), with \(0\le\theta\le\pi/2\). The squared numerator is

\[
n+\sqrt{n^2-\Delta n^2}=n(1+\cos\theta)=2n\cos^2\frac{\theta}{2},
\]

so that

\[
\frac{\alpha_s}{\alpha}=\cos\frac{\theta}{2},\qquad
\frac{\alpha_s-\alpha}{\alpha}=-\frac{\zeta^2}{8}+O(\zeta^4).
\]

The series follows from \(\cos(\theta/2)=1-\theta^2/8+\dots\) and \(\theta^2=\zeta^2+O(\zeta^4)\). For any non-zero splitting your formula is too small. There is no first-order error, because the sum of roots is unchanged when the two densities are exchanged and is thus even in \(\Delta n\).

The error relative to the exact \(\alpha\) is \(-0.13\%\) at \(\zeta=0.1\), \(-1.2\%\) at 0.3, \(-5.1\%\) at 0.6 and \(-15\%\) at 0.9. Its magnitude is largest at \(\zeta=1\), where the smaller circle vanishes: \(1-1/\sqrt2\), or 29.3%.

The error can also be written in terms of the coupling. From the exact formula,

\[
\alpha^2=\frac{\pi\hbar^4}{m^2}\,n(1-\cos\theta)
=\frac{\hbar^4}{m^2}\,2\pi n\,\sin^2\frac{\theta}{2}.
\]

With \(k_R=m\alpha/\hbar^2\) and \(k_F=\sqrt{2\pi n}\), this says \(\sin(\theta/2)=k_R/k_F\), and hence

\[
\frac{\alpha_s}{\alpha}=\sqrt{1-\frac{k_R^2}{k_F^2}} .
\]

"Small splitting" thus means that \(k_R\) is small compared with \(k_F\). At fixed \(\alpha\) and \(m\), the approximation gets worse as the gas is depleted.

**The version with \(n-\Delta n\).** Since \(n-\Delta n=2n_+\), that version replaces both roots in the denominator by the smaller one. Its ratio to the exact value is

\[
\frac{\sqrt{n_-}+\sqrt{n_+}}{2\sqrt{n_+}}
=\frac12\left[1+\sqrt{\frac{1+\zeta}{1-\zeta}}\right]
=1+\frac{\zeta}{2}+O(\zeta^2).
\]

With \(\Delta n\) defined as the full difference, the apparent correction turns a second-order error into a first-order one of opposite sign.

**Your numbers.** The two frequencies give

\[
n_+=0.9672\times10^{12}\ \mathrm{cm^{-2}},\qquad
n_-=1.0397\times10^{12}\ \mathrm{cm^{-2}} .
\]

Their sum is \(2.007\times10^{12}\ \mathrm{cm^{-2}}\), their difference is \(0.0725\times10^{12}\ \mathrm{cm^{-2}}\), and \(\zeta=3/83=0.0361\). The Fermi wavevectors are \(k_+=0.348628\) and \(k_-=0.361465\ \mathrm{nm^{-1}}\). I keep the extra digits because the two are about to be subtracted. With \(\hbar^2/m=1.524\ \mathrm{eV\,nm^2}\),

\[
\alpha=\tfrac12(1.524\ \mathrm{eV\,nm^2})(0.012837\ \mathrm{nm^{-1}})
=9.78\ \mathrm{meV\,nm}=9.78\times10^{-12}\ \mathrm{eV\,m}.
\]

Your formula is low by 0.016%, in agreement with \(\zeta^2/8\). The version with \(n-\Delta n\) gives 9.96 meV nm, which is 1.8% too high.

For your formula to be 1% low, you need \(\cos(\theta/2)=0.99\), or \(\zeta=0.279\). At your density and mass this corresponds to \(\alpha=76\) meV nm, nearly eight times your value.

If the purpose is a spin-precession device, the wavevector difference can be used directly. In ballistic motion along one direction, the two spin components at the Fermi energy acquire a relative phase \((k_--k_+)L\). A half turn takes \(L=\pi/(0.012837\ \mathrm{nm^{-1}})\approx245\) nm. The mass is not needed for this length, because in the pure Rashba model the densities alone fix \(k_--k_+\). In a real crystal, Dresselhaus coupling makes this difference depend on direction. With the rough coefficient used below, and the same \(\alpha\) and Fermi energy, the half-turn length runs from about 223 to 271 nm.

**When the Fermi level is below the crossing.** The lower branch has its minimum at \(k=k_R\), at the energy \(-m\alpha^2/2\hbar^2\). For a Fermi level between this minimum and zero, the occupied states form a ring in the lower branch, with radii \(k_i<k_o\). Equal energy now reads

\[
\frac{\hbar^2k_o^2}{2m}-\alpha k_o=\frac{\hbar^2k_i^2}{2m}-\alpha k_i .
\]

Hence \(\alpha(k_o-k_i)=(\hbar^2/2m)(k_o-k_i)(k_o+k_i)\), and

\[
\alpha=\frac{\hbar^2}{2m}(k_o+k_i)
=\frac{\hbar^2\sqrt\pi}{m}\left(\sqrt{n_o}+\sqrt{n_i}\right),
\]

where \(n_{o,i}=k_{o,i}^2/4\pi\). The difference of roots has become a sum.

I checked both cases by counting eigenstates on a momentum grid, with \(\hbar=m=1\) and \(\alpha=0.6\). For a Fermi energy of 0.5, the difference formula returned 0.5999. For a Fermi energy of \(-0.1\), the sum formula returned 0.6004, while the difference formula gave 0.3998.

The frequencies alone do not tell you which case you have. An independent carrier density does: it equals \(n_-+n_+\) above the crossing and \(n_o-n_i\) below it.

The boundary is at \(k_+=0\) and \(k_-=2k_R\), where \(n=k_R^2/\pi\). For your \(\alpha\) and \(m\) this is about \(1.3\times10^9\ \mathrm{cm^{-2}}\). The sum of your two densities is far above it, and the Fermi energy comes out 96 meV above the crossing, but this is no test, because these numbers already assume the upper case. Read as a ring, the same frequencies would give \(\alpha\approx0.54\) eV nm and a carrier density \(n_o-n_i\) of only \(0.073\times10^{12}\ \mathrm{cm^{-2}}\). An independent density, for example from the Hall effect, separates the two readings clearly. I use the upper case from here on.

**Are the measured frequencies the zero-field ones?** This matters more for your data than the algebraic approximation does. Let \(B\) point along \(+z\), with electron charge \(-e\), \(\boldsymbol\pi=\mathbf p+e\mathbf A\), \(l^2=\hbar/eB\) and \(\omega=eB/m\). Then \([\pi_x,\pi_y]=-i\hbar^2/l^2\), and

\[
a=\frac{l}{\sqrt2\,\hbar}(\pi_x-i\pi_y)
\]

satisfies \([a,a^\dagger]=1\). The kinetic energy is \(\hbar\omega(a^\dagger a+\tfrac12)\). With \(\sigma_+=(\sigma_x+i\sigma_y)/2\), the Rashba term becomes

\[
\frac{\alpha}{\hbar}(\sigma_x\pi_y-\sigma_y\pi_x)
=\frac{\sqrt2\,\alpha}{l}\left(i\sigma_+a+\text{h.c.}\right).
\]

It couples \(|N,\downarrow\rangle\) to \(|N-1,\uparrow\rangle\) with a matrix element of magnitude \(\alpha\sqrt{2N}/l\). The Zeeman term is

\[
\tfrac12g\mu_BB\,\sigma_z=\frac{gm}{4m_0}\,\hbar\omega\,\sigma_z .
\]

With \(c=1-gm/2m_0\), the diagonal energies of the pair are \(\hbar\omega(N\pm c/2)\), where the upper sign belongs to spin down. The \(2\times2\) problem has the eigenvalues

\[
E=\hbar\omega N\pm\sqrt{\left(\frac{c\hbar\omega}{2}\right)^2+\frac{2\alpha^2N}{l^2}},\qquad N\ge1,
\]

and the unpaired state \(|0,\downarrow\rangle\) has the energy \(c\hbar\omega/2\).

Now hold the Fermi energy \(E_F\) fixed and ask which real \(N\) satisfies the level equation. Set \(\epsilon=E_F/\hbar\omega\) and \(r=k_R^2l^2\). Because \(\hbar\omega=\hbar^2/ml^2\), we have \(\alpha^2/(l\hbar\omega)^2=r\). Squaring the level equation and dividing by \((\hbar\omega)^2\) gives \((\epsilon-N)^2=c^2/4+2rN\), or

\[
N^2-2(\epsilon+r)N+\epsilon^2-\frac{c^2}{4}=0,
\]

\[
N_\mp=\epsilon+r\pm\sqrt{r^2+2\epsilon r+\frac{c^2}{4}} .
\]

The zero-field wavevectors are \(k_\mp=q\pm k_R\), with \(q^2=k_R^2+2mE_F/\hbar^2\), and \(f_\pm/B=l^2k_\pm^2/2\). Let \(\bar f\) be the mean frequency and \(\delta f=f_--f_+\). Then

\[
\frac{\bar f}{B}=\frac{l^2(q^2+k_R^2)}{2}=\epsilon+r,\qquad
\left(\frac{\delta f}{2B}\right)^2=l^4q^2k_R^2=r^2+2\epsilon r .
\]

The two solutions are therefore

\[
N_\mp=\frac{\bar f}{B}\pm\frac12\sqrt{\left(\frac{\delta f}{B}\right)^2+c^2} .
\]

As \(B\to0\), the term \(c^2\) drops out and the two oscillations have the frequencies \(f_\pm\). At finite field the beating is not strictly periodic in \(1/B\). For equal amplitudes, the fundamental harmonics add to

\[
\cos2\pi N_-+\cos2\pi N_+
=2\cos\frac{2\pi\bar f}{B}\,
\cos\!\left[\pi\sqrt{\left(\frac{\delta f}{B}\right)^2+c^2}\right],
\]

so the beat nodes \(B_j\) obey

\[
\left(\frac{\delta f}{B_j}\right)^2=\left(j+\tfrac12\right)^2-c^2 .
\]

With \(g=-4\), a rough value, \(c=1.1\). I summed a density of states from these levels, with the Fermi energy fixed and a level width of \(0.25\,\hbar\omega\). For \(\delta f=3\) T, the nodes with \(j+\tfrac12=2.5\), 3.5 and 4.5 fall at 1.336, 0.903 and 0.688 T.

Reading \(\delta f\) from the spacing of the last two, as \(1/(1/B_4-1/B_3)\), gives 2.88 T, about 4% low. Subtracting the node equations for \(j=2\) and \(j=4\) removes \(c\):

\[
\delta f^2=\frac{4.5^2-2.5^2}{B_4^{-2}-B_2^{-2}} .
\]

This gives 3.00 T. The node indices must be known. The third node can check their assignment, but only if the nodes are located to clearly better than 1%: raising all three indices by one and refitting moves the predicted middle node by just 1.0%.

A Fourier transform suffers in the same way. For the same trace between 0.4 and 1.43 T, the peaks are at 40.04 and 42.96 T, and the inverted \(\alpha\) is 2.7% low. Setting \(c=0\) in that window reduces the deviation to 0.008%, which identifies \(c\) as the cause. Between 0.067 and 0.2 T, with \(c=1.1\), the deviation is below 0.1%. That window only illustrates the limit: at 1.5 K the thermal amplitude factor there runs from about \(2\times10^{-6}\) to 0.045, too small for a practical measurement over the whole window.

If your 40.0 and 43.0 T come from a window near 1 T, expect \(\alpha\) to come out low. The local frequency difference, \(\delta f^2/\sqrt{\delta f^2+c^2B^2}\), is 6% low at 1 T. Windows that reach higher field, or thermal and Dingle damping that weight the high-field end, give biases of roughly 3 to 12%. In the pure Rashba model the node relation removes this bias. It is not exact once Dresselhaus coupling mixes the Landau levels. With the rough coefficient used below, the nodes move to 1.432, 0.931 and 0.705 T, and the relation returns 3.00 to 3.06 T depending on the pair of nodes, against a zero-field difference of 3.055 T. The middle node then lies about 0.6% from its predicted position, so it can no longer confirm the indices.

**Other errors, for your numbers.** Differentiating the exact formula at fixed mass, for independent uncertainties \(\sigma_f\) in the two frequencies, gives

\[
\frac{\sigma_\alpha}{\alpha}
=\frac{\sigma_f}{2}\,
\frac{\sqrt{1/f_-+1/f_+}}{\sqrt{f_-}-\sqrt{f_+}} .
\]

For \(\sigma_f=0.05\) T this is 2.4%, about 140 times the error of your approximation.

The parameters used here are rough typical values for an InGaAs well: a mass near \(0.05\,m_0\), a density of order \(10^{12}\ \mathrm{cm^{-2}}\) and a coupling of order 10 meV nm. Such a band is not parabolic, so it matters which mass you insert. I tested this with the dispersion \(\varepsilon(1+\varepsilon/E_g)=\hbar^2k^2/2m_e\), a rough gap \(E_g=0.8\) eV and an energy-independent \(\alpha\). Its band-edge mass \(m_e=0.0394\,m_0\) was chosen so that the mass at the Fermi level, \(\hbar^2k/(d\varepsilon/dk)\), is \(0.05\,m_0\). With the Fermi-level mass, the inversion is off by 0.002%. With the band-edge mass, it is 27% too high.

The crystal also adds Dresselhaus coupling. For a 10 nm well and a rough coefficient of \(0.027\ \mathrm{eV\,nm^3}\), its linear part is \(\beta=2.7\) meV nm if the walls are taken as hard, \(\langle k_z^2\rangle=(\pi/w)^2\). Finite barriers of 0.25 to 0.5 eV roughly halve \(\beta\) and reduce the shift given next to 0.3–0.5%. Including the linear and cubic parts, at fixed Fermi energy and fixed true \(\alpha\), raises the \(\alpha\) inferred from the contour areas by 1.8%.

A hard-wall estimate puts the second subband 226 meV above the first. This exceeds the Fermi energy, so one occupied subband is consistent, but finite barriers shrink the gap considerably: to about 130 meV for a rough barrier height of 0.52 eV and about 110 meV for 0.25 eV. The margin over the 96 meV Fermi energy can therefore be thin, and a second occupied subband should be excluded for the actual structure.

Temperature limits the measurement itself. The thermal amplitude factor at 1 T is 0.82 at 1.5 K and about \(3\times10^{-23}\) at 77 K. The coefficient is thus obtained at low temperature, and using it for a warm device is a further assumption.

For your data, then, you can keep \(n\) under the root or use the exact difference of roots; the choice changes \(\alpha\) by 0.016%. The Fermi-level mass and the zero-field value of \(\delta f\), obtained from the node relation, deserve the effort. The numerical output below lists the values in full.

## Values computed for the example and the checks

```
Grid count, above crossing: alpha 0.5999 (set 0.6)
Grid count, below crossing: sum formula 0.6004, difference formula 0.3998
Input frequencies: 40.0 T and 43.0 T
Input mass: 0.050 m0; g factor: -4.0
hbar^2/m: 1.52399 eV nm^2
n_plus: 0.96720 e12 cm^-2
n_minus: 1.03974 e12 cm^-2
Total density: 2.00693 e12 cm^-2
Density difference: 0.07254 e12 cm^-2
zeta = dn/n: 0.036145
k_plus, k_minus: 0.348628, 0.361465 nm^-1
Exact alpha: 9.78190 meV nm = 9.7819e-12 eV m
Small-splitting alpha: 9.78030 meV nm
Variant with n - dn: 9.96199 meV nm
Error of small-splitting formula: -0.01634 %
Leading estimate -zeta^2/8: -0.01633 %
Error of variant: 1.841 %
Fermi energy above crossing: 96.02 meV
Spin splitting 2 alpha k_F: 6.947 meV
zeta 0.1: small-splitting error -0.125 %
zeta 0.3: small-splitting error -1.158 %
zeta 0.6: small-splitting error -5.132 %
zeta 0.9: small-splitting error -15.268 %
zeta 1.0: small-splitting error -29.289 %
1 % error at zeta 0.2793, alpha 76.34 meV nm
Spin-gap parameter c: 1.100
Fourier peaks, B 0.067-0.2 T: 40.001, 42.999 T; alpha 9.7747 meV nm
Fourier peaks, B 0.4-1.43 T: 40.040, 42.960 T; alpha 9.5207 meV nm
Alpha bias in 0.4-1.43 T window: -2.67 %
Same window with c = 0: 0.008 %
Beat nodes 2.5, 3.5, 4.5 at B = 1.3364, 0.9029, 0.6875 T
Frequency difference, plain node spacing: 2.8822 T
Frequency difference, squared indices: 3.0000 T
Alpha uncertainty for 0.05 T per frequency: 2.36 %
Kane gap: 0.8 eV; band-edge mass: 0.0394 m0
Non-parabolic error, Fermi-level mass: -0.0023 %
Non-parabolic error, band-edge mass: 26.86 %
Well width: 10 nm; Dresselhaus gamma: 0.027 eV nm^3
Linear Dresselhaus coefficient: 2.665 meV nm
Alpha shift from Dresselhaus coupling: 1.83 %
Hard-wall gap to second subband: 225.6 meV
Cyclotron energy at 1 T: 2.315 meV
Thermal factor at 1 T: 0.823 (1.5 K), 3.06e-23 (77 K)
```
